**Charge-conserving implicit integration of a pulsed n-type photoanode**

The program integrates free surface holes P, trapped holes S and uncompensated donors D with a two-stage, L-stable SDIRK method; V is the band bending and J the external current density. It asserts that the hole and charge balances close to within 10⁻⁹ of the dose on four grids, and that band bending and dissolved fraction converge with an order between 1.7 and 2.3 against a separate Radau solution. The observed orders are 2.01 and 1.98, and the largest balance defect is 4.7×10⁻¹³ of the dose. Stepping V instead of D leaves a charge defect that falls about fourfold when the steps are halved. Further assertions cover the Jacobian, the explicit Euler limit, the depletion law, the slow current tail and the trends with resistance and dose. For the rough n-GaAs parameters, 91.1% of the holes dissolve material and 8.9% recombine. By 10 µs, 99.0% of the external charge has passed, but only 1.0% of the dissolution has taken place.

## Verification by program

```python
"""Light pulse on an n-type photoanode: stiff surface-state / band-bending model.

Result under test: with areal number densities P (free surface holes),
S (trapped holes) and D (ionized donors in the depletion layer) as unknowns,
    P' = G - c,   S' = c - r - k S,   D' = J/q - G + r,
an L-stable two-stage SDIRK method keeps hole and charge balance to rounding
and converges with second order in band bending and dissolved fraction, with
rates from picosecond capture to millisecond transfer. P itself converges with
lower order when the steps are much longer than the capture time.
c: hole capture, r: electron capture (recombination), k: transfer rate,
G: hole flux to the surface, J: external anodic current density.
V: band bending, U: applied potential from flat band, R: area resistance,
CH: Helmholtz capacitance, Nd: doping, Nt: surface-state density.
All internal quantities are SI; printed ones use the stated units.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
T = 298.15
Vt = kB * T / q
eps = 12.9 * sc.epsilon_0
UNIT = 1e16                       # m^-2, scale of areal densities
GAMMA = 1 - 1 / np.sqrt(2)
EYE = np.eye(3)


def make_model(**changes):
    m = SimpleNamespace(Nd=1e23, Nt=2e16, CH=0.1, R=1e-3, U=1.0, k=1e3,
                        bn=4e-14, bp=1.5e-14, dose=7e15, tau=20e-9, tend=20e-3)
    for name, value in changes.items():
        setattr(m, name, value)
    a, b = q / (2 * eps * m.Nd), q / m.CH
    m.D0 = (-b + np.sqrt(b * b + 4 * a * (m.U - Vt))) / (2 * a)
    return m


def bending(m, D):
    return Vt + q * D * D / (2 * eps * m.Nd)


def donors(m, V):
    return np.sqrt(2 * eps * m.Nd * (V - Vt) / q)


def pulse(m, t):
    if t <= 0 or t >= m.tau:
        return 0.0
    return 2 * m.dose / m.tau * np.sin(np.pi * t / m.tau) ** 2


def flows(m, y):
    """External, recombination and transfer fluxes, all in m^-2 s^-1."""
    P, S, D = y
    V = bending(m, D)
    J = (m.U - V - q * (P + S + D) / m.CH) / m.R
    return np.array([J / q, m.bn * m.Nd * np.exp(-V / Vt) * S, m.k * S])


def rhs_charge(m, t, y):
    P, S, D = y
    ext, rec, trans = flows(m, y)
    cap = m.bp * P * q * D / (eps * Vt) * (m.Nt - S)
    G = pulse(m, t)
    return np.array([G - cap, cap - rec - trans, ext - G + rec])


def jac_charge(m, t, y):
    P, S, D = y
    a = m.bp * q / (eps * Vt)
    cP, cS, cD = a * D * (m.Nt - S), -a * P * D, a * P * (m.Nt - S)
    slope = q * D / (eps * m.Nd)                       # dV/dD
    rS = m.bn * m.Nd * np.exp(-bending(m, D) / Vt)
    rD = -rS * S * slope / Vt
    j = -1 / (m.CH * m.R)
    return np.array([[-cP, -cS, -cD],
                     [cP, cS - rS - m.k, cD - rD],
                     [j, j + rS, j - slope / (q * m.R) + rD]])


def complex_jacobian(f, y):
    n = len(y)
    out = np.empty((n, n))
    for i in range(n):
        step = 1e-30 * max(1.0, abs(y[i]))
        z = np.array(y, dtype=complex)
        z[i] += 1j * step
        out[:, i] = f(z).imag / step
    return out


def to_charge(m, w):
    """Convert (P/UNIT, S/UNIT, V) to (P, S, D)."""
    return np.array([w[0] * UNIT, w[1] * UNIT, donors(m, w[2])])


def rhs_bending(m, t, w):
    y = to_charge(m, w)
    d = rhs_charge(m, t, y)
    return np.array([d[0] / UNIT, d[1] / UNIT, q * y[2] / (eps * m.Nd) * d[2]])


def jac_bending(m, t, w):
    return complex_jacobian(lambda z: rhs_bending(m, t, z), w)


def solve_stage(m, rhs, jac, t, base, weight, guess, scale):
    Y = guess.copy()
    for _ in range(40):
        residual = base + weight * rhs(m, t, Y) - Y
        step = np.linalg.solve(EYE - weight * jac(m, t, Y), residual)
        Y = Y + step
        if np.max(np.abs(step)) < 1e-11 * scale:
            return Y
    raise RuntimeError("Newton iteration did not converge")


def integrate(m, n_pulse, n_relax, use_bending=False):
    times = np.concatenate([np.linspace(0, m.tau, n_pulse + 1),
                            np.geomspace(m.tau, m.tend, n_relax + 1)[1:]])
    if use_bending:
        rhs, jac, scale = rhs_bending, jac_bending, 1.0
        y = np.array([0.0, 0.0, bending(m, m.D0)])
    else:
        rhs, jac, scale = rhs_charge, jac_charge, UNIT
        y = np.array([0.0, 0.0, m.D0])

    def fluxes(state):
        return flows(m, to_charge(m, state) if use_bending else state)

    total, trace = np.zeros(3), [y]
    for t, t_next in zip(times[:-1], times[1:]):
        h = t_next - t
        w = GAMMA * h
        Y1 = solve_stage(m, rhs, jac, t + w, y, w, y, scale)
        base = y + (1 - GAMMA) / GAMMA * (Y1 - y)
        Y2 = solve_stage(m, rhs, jac, t_next, base, w, Y1, scale)
        total = total + h * ((1 - GAMMA) * fluxes(Y1) + GAMMA * fluxes(Y2))
        y = Y2
        trace.append(y)
    return times, np.array(trace), total


def reference(m):
    """Adaptive Radau solution in (P, S, V) with accumulated fluxes."""
    def f(t, w):
        return np.concatenate([rhs_bending(m, t, w[:3]),
                               flows(m, to_charge(m, w[:3])) / UNIT])

    def jac(t, w):
        return complex_jacobian(lambda z: f(t, z), w)

    opts = dict(method="Radau", jac=jac, rtol=1e-9, atol=1e-12, first_step=1e-11)
    start = np.array([0, 0, bending(m, m.D0), 0, 0, 0], dtype=float)
    one = solve_ivp(f, (0, m.tau), start, max_step=m.tau / 50, **opts)
    two = solve_ivp(f, (m.tau, m.tend), one.y[:, -1], **opts)
    assert one.success and two.success
    return one.y[:, -1], two.y[:, -1]


m = make_model()

# Method: stability function from the tableau against its closed form
A = np.array([[GAMMA, 0], [1 - GAMMA, GAMMA]])
for z in list(1j * np.logspace(-2, 4, 61)) + [-0.3, -5.0, -1e8]:
    R_def = 1 + z * A[1] @ np.linalg.solve(np.eye(2) - z * A, np.ones(2))
    R_formula = (1 + (1 - 2 * GAMMA) * z) / (1 - GAMMA * z) ** 2
    assert abs(R_def - R_formula) < 1e-10 and abs(R_def) <= 1 + 1e-12
assert abs(R_def) < 1e-6

# Jacobian against complex-step differentiation at a strongly lit state
lit = np.array([1e13, 6e15, 5e15])
assert np.allclose(jac_charge(m, 0, lit),
                   complex_jacobian(lambda z: rhs_charge(m, 0, z), lit),
                   rtol=1e-9, atol=1e-3)

# Stiffness and the limit of explicit Euler
dark = np.array([0.0, 0.0, m.D0])
assert abs(flows(m, dark)[0]) * q < 1e-6
lam = np.sort(np.abs(np.linalg.eigvals(jac_charge(m, 0, dark))))
h_limit = 2 / lam[-1]
growth = []
for factor in (0.9, 1.1):
    y = dark + np.array([1e10, 0, 0])
    for _ in range(40):
        y = y + factor * h_limit * rhs_charge(m, 0, y)
    growth.append(abs(y[0]) / 1e10)
assert growth[0] < 1e-2 and growth[1] > 1e2

# Convergence against the independent reference
ref_pulse, ref_end = reference(m)
eta_ref = ref_end[5] * UNIT / m.dose
levels, errors = [(25, 100), (50, 200), (100, 400), (200, 800)], []
for n1, n2 in levels:
    times, trace, total = integrate(m, n1, n2)
    eta = total[2] / m.dose
    V_pulse = bending(m, trace[n1, 2])
    hole_defect = abs(trace[-1, 0] + trace[-1, 1] + total[1] + total[2] - m.dose) / m.dose
    charge_defect = abs(trace[-1].sum() - m.D0 - total[0] + total[2]) / m.dose
    assert hole_defect < 1e-9 and charge_defect < 1e-9
    errors.append((abs(V_pulse - ref_pulse[2]), abs(eta - eta_ref),
                   hole_defect, charge_defect))
errors = np.array(errors)
orders = np.log2(errors[-2, :2] / errors[-1, :2])
assert np.all((orders > 1.7) & (orders < 2.3))
assert np.all(errors[-1, :2] < 1e-4)

# Balance from separately integrated current traces, up to about 10 us
fl = np.array([flows(m, y) for y in trace])
i10 = np.argmin(np.abs(np.log(times[1:] / 1e-5))) + 1
stored = trace[i10].sum() - m.D0
passed = trapezoid(fl[:i10 + 1, 0] - fl[:i10 + 1, 2], times[:i10 + 1])
trace_defect = abs(passed - stored) / stored
assert trace_defect < 1e-4
ext_early = trapezoid(fl[:i10 + 1, 0], times[:i10 + 1]) / total[0]
diss_early = trapezoid(fl[:i10 + 1, 2], times[:i10 + 1]) / total[2]
assert ext_early > 0.9 and diss_early < 0.05
assert abs(total[0] / total[2] - 1) < 1e-4

# Stepping band bending instead of charge: balance only to second order
bend_defect = []
for n1, n2 in levels[-2:]:
    _, tr, tot = integrate(m, n1, n2, use_bending=True)
    end = to_charge(m, tr[-1])
    bend_defect.append(abs(end[2] - m.D0 - (tot[0] - m.dose + tot[1])) / m.dose)
assert 3 < bend_defect[0] / bend_defect[1] < 5
assert bend_defect[1] > 100 * errors[-1, 3]

# Slow tail of the external current
i1 = np.argmin(np.abs(np.log(times[1:] / 1e-3))) + 1
Csc_tail = eps * m.Nd / trace[i1, 2]
tail_ratio = fl[i1, 0] / fl[i1, 2]
tail_formula = Csc_tail / (Csc_tail + m.CH)
assert abs(tail_ratio / tail_formula - 1) < 0.01

# Depletion law from direct integration of Poisson's equation (scaled)
u_end = V_pulse / Vt
hit = lambda x, y: y[0] - u_end
hit.terminal = True
sol = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60), [1e-6, 1e-6],
                events=hit, rtol=1e-9, atol=1e-12)
assert len(sol.y_events[0]) == 1
depletion_ratio = np.sqrt(2 * (u_end - 1)) / sol.y_events[0][0][1]
assert abs(depletion_ratio - 1) < 0.01

# Classical hole-layer thickness by quadrature in the parabolic potential
# (quantization in the surface well, which widens the layer in GaAs, is left out)
D_pulse = trace[levels[-1][0], 2]
F_pulse, W_pulse = q * D_pulse / eps, D_pulse / m.Nd
drop = lambda x: (F_pulse * x - q * m.Nd * x * x / (2 * eps)) / Vt
layer_ratio = quad(lambda s: np.exp(-drop(s * W_pulse)), 0, 1)[0] * W_pulse * F_pulse / Vt
assert 1 < layer_ratio < 1.2
V_impulse = bending(m, m.D0 - m.dose)
assert V_impulse < V_pulse < V_impulse + 0.05


def outcome(**changes):
    mm = make_model(**changes)
    _, _, tot = integrate(mm, 100, 400)
    return tot[2] / mm.dose, tot[1] / mm.dose


R_scan = [outcome(R=r * 1e-4) for r in (1, 10, 100)]
assert R_scan[0][0] > R_scan[1][0] > R_scan[2][0]
dose_scan = [outcome(dose=f * m.dose) for f in (0.5, 0.75, 1.0)]
assert dose_scan[0][1] < dose_scan[1][1] < dose_scan[2][1]
eta_slow_capture = outcome(bp=m.bp / 10)[0]
assert abs(eta_slow_capture - eta) < 0.01

# Sizes of neglected effects (rough GaAs values)
# The tunnelling factor estimates the local electron density for a barrier continued
# past the surface. A hard wall lowers that density instead, and the electron flux
# through the barrier top can grow much more, so this does not bound the yield loss.
me, mh, gap, depth = 0.063 * m0, 0.5 * m0, 1.42, 0.70
dos = lambda mass: 2 * (mass * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5
Nc, Nv = dos(me), dos(mh)
degeneracy = np.exp(m.Nd / Nc / np.sqrt(8))
E00 = hbar / 2 * np.sqrt(m.Nd / (me * eps))            # in volts
E0 = E00 / np.tanh(E00 / Vt)
tunnel = np.exp(V_pulse / Vt - V_pulse / E0)
eta_corrected = outcome(bn=m.bn * degeneracy * tunnel)[0]
emit_n = m.bn * Nc * np.exp(-depth / Vt)
emit_p = m.bp * Nv * np.exp(-(gap - depth) / Vt)
shift_H = np.max(q * (trace.sum(axis=1) - m.D0) / m.CH)
p_surf = np.max(trace[:, 0] * q * trace[:, 2] / (eps * Vt))
supply = 4 * m.bn * trace[:, 1].max() / np.sqrt(8 * kB * T / (np.pi * me))
delay = (200e-9) ** 2 / (0.03 * Vt)
etched = total[2] / 6 * (0.5653e-9) ** 3 / 4

print(f"Inputs: T {T} K, eps_r {eps/sc.epsilon_0:.1f}, Nd {m.Nd*1e-6:.1e} cm^-3, U {m.U:.2f} V")
print(f"Nt {m.Nt*1e-4:.1e} cm^-2, C_H {m.CH*100:.0f} uF/cm2, R {m.R*1e4:.0f} ohm cm2, k {m.k:.0f} 1/s")
print(f"beta_n {m.bn*1e6:.1e}, beta_p {m.bp*1e6:.1e} cm3/s; dose {m.dose*1e-4:.1e} cm^-2")
print(f"pulse length {m.tau*1e9:.0f} ns, end time {m.tend*1e3:.0f} ms, V_t {Vt*1e3:.3f} mV")
print(f"Dark: D0 {m.D0*1e-4:.4e} cm^-2, V {bending(m,m.D0):.4f} V, width {m.D0/m.Nd*1e9:.1f} nm")
print(f"Dark: C_sc {eps*m.Nd/m.D0*100:.4f} uF/cm2, V_H {q*m.D0/m.CH*1e3:.2f} mV")
print("Dark decay rates (1/s):", " ".join(f"{x:.3e}" for x in lam))
print(f"Stiffness ratio {lam[-1]/lam[0]:.2e}; explicit Euler limit {h_limit*1e12:.2f} ps")
print(f"Explicit steps needed to end time {m.tend/h_limit:.2e}")
print(f"Explicit |P| factor after 40 steps at 0.9, 1.1 limit: {growth[0]:.2e}, {growth[1]:.2e}")
print(f"SDIRK gamma {GAMMA:.6f}")
print("pulse/relax steps | error V(pulse end) V | error yield | hole defect | charge defect")
for (n1, n2), e in zip(levels, errors):
    print(f"{n1:4d}/{n2:4d} | {e[0]:.3e} | {e[1]:.3e} | {e[2]:.1e} | {e[3]:.1e}")
print(f"Observed orders: V {orders[0]:.3f}, yield {orders[1]:.3f}")
print(f"Band-bending stepping, charge defect/dose: {bend_defect[0]:.3e}, {bend_defect[1]:.3e}")
print(f"Balance defect from trapezoidal current traces {trace_defect:.2e}")
print("time us | V (V) | S (1e11 cm^-2) | J (mA/cm2) | transfer current (mA/cm2)")
for target in (1e-8, 2e-8, 1e-7, 3e-7, 1e-6, 1e-5, 1e-3):
    i = np.argmin(np.abs(np.log(times[1:] / target))) + 1
    print(f"{times[i]*1e6:9.4f} | {bending(m,trace[i,2]):.4f} | {trace[i,1]*1e-15:.4f} | "
          f"{fl[i,0]*q*0.1:.4e} | {fl[i,2]*q*0.1:.4e}")
print(f"V at pulse end {V_pulse:.4f} V; instantaneous-dose estimate {V_impulse:.4f} V")
print(f"Dissolved fraction {eta:.5f}, reference {eta_ref:.5f}; recombined {total[1]/m.dose:.5f}")
print(f"External charge {total[0]*q*100:.5f} uC/cm2; dissolution charge {total[2]*q*100:.5f} uC/cm2")
print(f"By {times[i10]*1e6:.2f} us: external charge {ext_early*100:.2f} %, dissolution {diss_early*100:.2f} %")
print(f"Tail J/J_transfer {tail_ratio:.6f}; capacitance formula {tail_formula:.6f}")
print(f"Etched depth per pulse {etched*1e9:.3e} nm; pulses per nm {1e-9/etched:.0f}")
print("Dissolved fraction at R = 1, 10, 100 ohm cm2:", " ".join(f"{x[0]:.4f}" for x in R_scan))
print("Recombined fraction at 0.5, 0.75, 1 dose:", " ".join(f"{x[1]:.3e}" for x in dose_scan))
print(f"Dissolved fraction with beta_p/10: {eta_slow_capture:.5f}")
print(f"Depletion charge / Poisson charge at pulse end {depletion_ratio:.5f}")
print(f"Classical hole-layer thickness / linear-field value at pulse end {layer_ratio:.4f}")
print(f"Electron density factors (not flux): degeneracy {degeneracy:.3f}, tunnelling {tunnel:.3f}")
print(f"E00 {E00*1e3:.2f} meV; dissolved fraction with both factors {eta_corrected:.4f}")
print(f"Dark surface field {q*m.D0/eps*1e-8:.3f} MV/cm; rough breakdown field {0.5:.1f} MV/cm")
print(f"Thermal emission at depth {depth:.2f} eV: electrons {emit_n:.1e}, holes {emit_p:.1e} 1/s")
print(f"Largest Helmholtz shift {shift_H*1e3:.2f} mV; rate factor at symmetry 0.5: {np.exp(shift_H/(2*Vt)):.3f}")
print(f"Peak surface holes {p_surf*1e-6:.2e} cm^-3; fraction of N_V {p_surf/Nv:.1e}")
print(f"Electron capture / thermal supply {supply:.1e}; hole delay from 200 nm {delay*1e12:.0f} ps")
print("all good")
```

Printed output:

```
Inputs: T 298.15 K, eps_r 12.9, Nd 1.0e+17 cm^-3, U 1.00 V
Nt 2.0e+12 cm^-2, C_H 10 uF/cm2, R 10 ohm cm2, k 1000 1/s
beta_n 4.0e-08, beta_p 1.5e-08 cm3/s; dose 7.0e+11 cm^-2
pulse length 20 ns, end time 20 ms, V_t 25.693 mV
Dark: D0 1.1673e+12 cm^-2, V 0.9813 V, width 116.7 nm
Dark: C_sc 0.0979 uF/cm2, V_H 18.70 mV
Dark decay rates (1/s): 1.000e+03 1.032e+06 1.912e+11
Stiffness ratio 1.91e+08; explicit Euler limit 10.46 ps
Explicit steps needed to end time 1.91e+09
Explicit |P| factor after 40 steps at 0.9, 1.1 limit: 1.33e-04, 1.47e+03
SDIRK gamma 0.292893
pulse/relax steps | error V(pulse end) V | error yield | hole defect | charge defect
  25/ 100 | 2.275e-05 | 4.690e-05 | 1.1e-15 | 4.7e-13
  50/ 200 | 5.536e-06 | 1.242e-05 | 7.1e-16 | 2.2e-13
 100/ 400 | 1.364e-06 | 3.196e-06 | 2.9e-16 | 1.1e-13
 200/ 800 | 3.386e-07 | 8.105e-07 | 5.7e-16 | 1.5e-13
Observed orders: V 2.011, yield 1.980
Band-bending stepping, charge defect/dose: 2.294e-05, 5.757e-06
Balance defect from trapezoidal current traces 2.42e-05
time us | V (V) | S (1e11 cm^-2) | J (mA/cm2) | transfer current (mA/cm2)
   0.0100 | 0.4953 | 3.4937 | 4.8603e+01 | 5.5975e-02
   0.0200 | 0.1876 | 6.9227 | 7.9365e+01 | 1.1091e-01
   0.0997 | 0.2478 | 6.4759 | 7.3283e+01 | 1.0376e-01
   0.3010 | 0.3301 | 6.3800 | 6.4913e+01 | 1.0222e-01
   1.0082 | 0.5789 | 6.3710 | 3.9666e+01 | 1.0207e-01
  10.0237 | 0.9712 | 6.3138 | 5.8238e-03 | 1.0116e-01
1008.1612 | 0.9776 | 2.3270 | 3.6233e-04 | 3.7283e-02
V at pulse end 0.1876 V; instantaneous-dose estimate 0.1788 V
Dissolved fraction 0.91105, reference 0.91105; recombined 0.08895
External charge 0.10218 uC/cm2; dissolution charge 0.10218 uC/cm2
By 10.02 us: external charge 99.03 %, dissolution 1.00 %
Tail J/J_transfer 0.009718; capacitance formula 0.009709
Etched depth per pulse 4.800e-05 nm; pulses per nm 20832
Dissolved fraction at R = 1, 10, 100 ohm cm2: 0.9902 0.9110 0.8100
Recombined fraction at 0.5, 0.75, 1 dose: 1.240e-06 1.160e-03 8.895e-02
Dissolved fraction with beta_p/10: 0.91105
Depletion charge / Poisson charge at pulse end 0.99995
Classical hole-layer thickness / linear-field value at pulse end 1.1141
Electron density factors (not flux): degeneracy 1.094, tunnelling 1.165
E00 6.51 meV; dissolved fraction with both factors 0.9013
Dark surface field 0.164 MV/cm; rough breakdown field 0.5 MV/cm
Thermal emission at depth 0.70 eV: electrons 2.3e-02, holes 8.9e-02 1/s
Largest Helmholtz shift 10.04 mV; rate factor at symmetry 0.5: 1.216
Peak surface holes 2.88e+15 cm^-3; fraction of N_V 3.3e-04
Electron capture / thermal supply 2.6e-03; hole delay from 200 nm 52 ps
all good
```
